THE STATEMENT

On the orbitals. Lengths are in bohr and energies in hartree, so two electrons a distance r₁₂ apart repel with energy 1/r₁₂. A label a stands for n_a, l_a, m_a and the spin projection σ_a. Its spatial orbital is

ψ_a = [u_a(r)/r] Y_a(Ω),

where Y_a is the spherical harmonic Y_lm with l = l_a and m = m_a. All orbitals share one origin and one z axis. The harmonics are orthonormal and have Condon–Shortley phases: Y_lm is a real function of θ times exp(imφ), and Y_lm* = (−1)ᵐ Y_l,−m. The radial functions are real, smooth, independent of m and σ, and orthonormal for each l with weight dr. They are of order r^(l+1) at the origin and decay exponentially.

On the order of the labels. Electron 1 carries a and c, and electron 2 carries b and d. The interaction does not act on spin, so the spin sums are overlaps:

⟨ab|1/r₁₂|cd⟩ = δ(σ_a,σ_c) δ(σ_b,σ_d) W,
W = ∫∫ ψ_a*(1) ψ_b*(2) (1/r₁₂) ψ_c(1) ψ_d(2) d³r₁ d³r₂.   (1)

On the two kinds of factor. Put C_kq = √[4π/(2k+1)] Y_kq, and let r< and r> be the smaller and the larger of r₁ and r₂. Define

cᵏ(a,c) = ∫ Y_a* C_kq Y_c dΩ, with q = m_a − m_c,   (2)

Rᵏ(ab,cd) = ∫∫ u_a(r₁) u_c(r₁) [r<ᵏ / r>ᵏ⁺¹] u_b(r₂) u_d(r₂) dr₁ dr₂.   (3)

The superscripts on these coefficients and Slater integrals are labels, and cᵏ is zero if |q| > k. For any other q the azimuthal integration in (2) gives zero. For the stated q it gives 2π and leaves a real integral, so cᵏ is real.

On which k survive. The product Y_a* Y_c is a homogeneous polynomial of degree l_a + l_c restricted to the unit sphere. It therefore contains harmonics of at most that degree and of the same parity. Applying this to each pair of factors in (2) shows that cᵏ(a,c) vanishes unless

|l_a − l_c| ≤ k ≤ l_a + l_c and l_a + k + l_c is even.   (4)

Complex conjugation of (2) gives

cᵏ(c,a) = (−1)^(m_a − m_c) cᵏ(a,c).   (5)

The result to be derived is

⟨ab|1/r₁₂|cd⟩ = δ(σ_a,σ_c) δ(σ_b,σ_d) δ(m_a + m_b, m_c + m_d) Σₖ cᵏ(a,c) cᵏ(d,b) Rᵏ(ab,cd).   (6)

By (4) the sum is finite.

FIRST ROUTE: EXPAND THE INTERACTION

On the origin of r< and r>. Let ω be the angle between the two position vectors, x = cos ω and t = r</r>. The law of cosines gives r₁₂ = r> √(1 − 2tx + t²). For t < 1 the generating function of the Legendre polynomials Pₖ then yields

1/r₁₂ = Σₖ [r<ᵏ / r>ᵏ⁺¹] Pₖ(cos ω).   (7)

On integrating term by term. The region of integration reaches t = 1, where the geometric bound on this series is lost. Replace t by λt under the square root, with 1/2 ≤ λ < 1. Since |Pₖ| ≤ 1, the kth term is now bounded by λᵏ/r>, and the series can be integrated term by term. The identity

1 − 2λtx + λ²t² = λ(1 − 2tx + t²) + (1 − λ)(1 − λt²)

has a non-negative last term, so the modified kernel is at most √2/r₁₂. That bound is integrable against bounded, exponentially decaying orbitals. By dominated convergence the modified integral tends to W as λ → 1.

On separating the two directions. A rotation acts unitarily on the 2k + 1 harmonics of degree k. Hence Σ_q C_kq(Ω₁) C_kq*(Ω₂) is unchanged when both directions are rotated together. Rotate Ω₂ to the pole, where C_k0 = 1 and the other components vanish. What remains is C_k0 at polar angle ω, which gives the addition theorem

Pₖ(cos ω) = Σ_q C_kq(Ω₁) C_kq*(Ω₂).   (8)

Each term of W now factors into the radial integral (3) and two angular integrals.

On why the second coefficient reads (d,b). Electron 2 receives the conjugated harmonic. Its integral is the complex conjugate of one of the form (2), with d on the left. Because the coefficients are real,

∫ Y_a* C_kq Y_c dΩ₁ = δ(q, m_a − m_c) cᵏ(a,c),
∫ Y_b* C_kq* Y_d dΩ₂ = δ(q, m_d − m_b) cᵏ(d,b).   (9)

On the conservation of m. The same q occurs in both lines of (9). Summing over it requires m_a − m_c = m_d − m_b, and the modified integral becomes

δ(m_a + m_b, m_c + m_d) Σₖ λᵏ cᵏ(a,c) cᵏ(d,b) Rᵏ(ab,cd).

This is a polynomial in λ by (4). Its limit at λ = 1, multiplied by the spin factors of (1), is (6).

SECOND ROUTE: SOLVE POISSON'S EQUATION

On the source. Integrate over electron 2 first. With ρ = ψ_b* ψ_d,

W = ∫ ψ_a* ψ_c V d³r₁, where V(1) = ∫ [ρ(2)/r₁₂] d³r₂.

The function V is bounded, vanishes at infinity and satisfies ∇²V = −4πρ. These statements hold for complex ρ, since they hold for its real and imaginary parts.

On the angular content of the source. Write ρ = (w/r²) Y_b* Y_d with w = u_b u_d. The angular product is a finite sum of harmonics, all with q = m_d − m_b. Its projection on C_kq is ∫ C_kq* Y_b* Y_d dΩ, the conjugate of the real number cᵏ(d,b). Since ∫ |C_kq|² dΩ = 4π/(2k+1),

Y_b* Y_d = Σₖ [(2k+1)/(4π)] cᵏ(d,b) C_kq.   (10)

The order (d,b) thus arises here from a projection.

On the radial equation. Try a potential with the same angular content,

V = Σₖ cᵏ(d,b) [yₖ(r)/r] C_kq.   (11)

The Laplacian of (y/r) C_kq is (1/r)[y″ − k(k+1)y/r²] C_kq. Matching the coefficient of each harmonic in Poisson's equation gives

yₖ″ − k(k+1) yₖ/r² = −(2k+1) w/r.   (12)

On solving it. The homogeneous solutions are r⁻ᵏ and rᵏ⁺¹. Put yₖ = A(r) r⁻ᵏ + B(r) rᵏ⁺¹ and impose A′r⁻ᵏ + B′rᵏ⁺¹ = 0. Equation (12) becomes

−k A′ r⁻ᵏ⁻¹ + (k+1) B′ rᵏ = −(2k+1) w/r.

The two conditions give A′ = rᵏw and B′ = −r⁻ᵏ⁻¹w, so the factor 2k + 1 cancels. A bounded potential at the origin requires A(0) = 0, and a vanishing potential at infinity requires B(∞) = 0. Therefore

yₖ(r) = r⁻ᵏ ∫[0,r] sᵏ w(s) ds + rᵏ⁺¹ ∫[r,∞] s⁻ᵏ⁻¹ w(s) ds,   (13)

where the brackets hold the limits of integration. The second integral stays finite as r → 0, because w is of order r^(l_b + l_d + 2) and k ≤ l_b + l_d.

On why the trial potential is the right one. The difference between (11) and the Coulomb integral V is bounded and harmonic away from the origin, so its singularity there is removable. It also vanishes at infinity. By the maximum principle it is zero everywhere.

On the last integration. Insert (11) into W. By (2), the angular integral over electron 1 is cᵏ(a,c) if m_a − m_c = m_d − m_b, and zero otherwise. The radial integral is ∫ u_a u_c (yₖ/r) dr. In yₖ/r, the first part of (13) weights w(s) by sᵏ/rᵏ⁺¹ for s < r, and the second weights it by rᵏ/sᵏ⁺¹ for s > r. Together they form the kernel of (3), so

∫ u_a u_c (yₖ/r) dr = Rᵏ(ab,cd).   (14)

Restoring the spin factors gives (6) again.

DIRECT AND EXCHANGE INTEGRALS

On J. Setting c = a and d = b satisfies every delta in (6):

J = ⟨ab|1/r₁₂|ab⟩ = Σₖ aᵏFᵏ, with aᵏ = cᵏ(a,a) cᵏ(b,b) and Fᵏ = Rᵏ(ab,ab).   (15)

The integrand of Fᵏ is non-negative, and r</r> < 1 off the line r₁ = r₂. Hence Fᵏ is positive and decreases with k.

On the square in K. Setting c = b and d = a makes both angular factors equal to cᵏ(a,b):

K = ⟨ab|1/r₁₂|ba⟩ = δ(σ_a,σ_b) Σₖ bᵏGᵏ, with bᵏ = [cᵏ(a,b)]² and Gᵏ = Rᵏ(ab,ba).   (16)

On the sign of K. The product w = u_a u_b can change sign, so the sign of Gᵏ needs an argument. Multiply (12) by yₖ and integrate by parts. By (13), yₖyₖ′ vanishes at both ends, and (14) gives

Gᵏ = [1/(2k+1)] ∫ [(yₖ′)² + k(k+1) yₖ²/r²] dr ≥ 0.   (17)

It follows that K ≥ 0.

On determinants. Let D(a,b) be the normalised antisymmetrised product of two distinct spin-orbitals. The matrix element of 1/r₁₂ between D(a,b) and D(c,d) has four terms with a prefactor 1/2. They are equal in pairs under interchange of the electrons, which leaves

⟨ab|1/r₁₂|cd⟩ − ⟨ab|1/r₁₂|dc⟩.   (18)

The diagonal element is J − K.

THE 3d² DETERMINANTS OF Ti²⁺

On the model. Of the 20 electrons, 18 fill the shells 1s to 3p and are taken to supply a fixed central field. The other two share one 3d radial function u. We diagonalise their mutual repulsion within the 45 determinants of this configuration. Here Gᵏ = Fᵏ, and (4) allows k = 0, 2, 4. Abbreviate F₀ = F⁰, F₂ = F²/49 and F₄ = F⁴/441.

On the coefficients. Label the orbitals by m. Orthonormality gives c⁰(m,m′) = δ(m,m′). The other coefficients are polynomial integrals in x = cos θ, for example

c²(2,2) = (15/16) ∫[−1,1] (1 − x²)² P₂(x) dx = −2/7.

(m,m′)      7c²      21c⁴
(2,2)       −2       1
(1,1)       1        −4
(0,0)       2        6
(2,1)       √6       −√5
(2,0)       −2       √15
(1,0)       1        √30
(2,−1)      0        −√35
(1,−1)      −√6      −√40
(2,−2)      0        √70

The remaining entries follow from (5) and from cᵏ(−m,−m′) = cᵏ(m,m′), obtained by conjugating all three harmonics. Equations (15) and (16) then give the following, with K = 0 for opposite spins.

(m,m′)      J                    K for parallel spins
(2,2)       F₀ + 4F₂ + F₄        no such determinant
(1,1)       F₀ + F₂ + 16F₄       no such determinant
(0,0)       F₀ + 4F₂ + 36F₄      no such determinant
(2,1)       F₀ − 2F₂ − 4F₄       6F₂ + 5F₄
(2,0)       F₀ − 4F₂ + 6F₄       4F₂ + 15F₄
(2,−1)      F₀ − 2F₂ − 4F₄       35F₄
(1,0)       F₀ + 2F₂ − 24F₄      F₂ + 30F₄

On when a determinant is an eigenstate. Antisymmetry pairs even total L with total spin S = 0 and odd L with S = 1, giving the terms ¹S, ³P, ¹D, ³F and ¹G. The repulsion commutes with total orbital and spin angular momentum, so each term has one energy, and the matrix splits into blocks of fixed projections M_L and M_S. The determinants D(2↑,2↓) and D(2↑,1↑) are each alone in their block. Therefore

E(¹G) = F₀ + 4F₂ + F₄,
E(³F) = F₀ − 8F₂ − 9F₄.

On an element that depends on the order (d,b). The block M_L = 1, M_S = 1 contains D(2↑,−1↑) and D(1↑,0↑). Put Δ = F₂ − 5F₄. By (6) and (18) their coupling is

Σₖ [cᵏ(2,1) cᵏ(0,−1) − cᵏ(2,0) cᵏ(1,−1)] Fᵏ = −√6 Δ − 2√6 Δ = −3√6 Δ.

The diagonal elements are E(³F) + 6Δ and E(³F) + 9Δ. After subtraction of E(³F), the block has determinant zero and trace 15Δ. One eigenvalue is thus E(³F), with eigenvector √(3/5) D(2↑,−1↑) + √(2/5) D(1↑,0↑). The other is

E(³P) = F₀ + 7F₂ − 84F₄.

Writing cᵏ(b,d) for cᵏ(d,b) in the coupling alone, with the diagonal elements kept as above, would by (5) reverse the first contribution and make the coupling −√6 Δ. The determinant after subtraction of E(³F) would then be 48Δ², and for Δ ≠ 0 this block would lack the ³F eigenvalue that rotational invariance requires.

On the remaining singlets. The trace of a block is the sum of the energies of the terms it contains. For M_L = 2, M_S = 0 the trace is 2J(2,0) + J(1,1), and the terms are ¹G, ³F and ¹D. For M_L = M_S = 0 it is 2J(2,2) + 2J(1,1) + J(0,0), and all five terms occur. Subtraction gives

E(¹D) = F₀ − 3F₂ + 36F₄,
E(¹S) = F₀ + 14F₂ + 126F₄.

On the radial numbers. Take the model function u² = (2ζ)⁷ r⁶ exp(−2ζr)/6!, with an assumed exponent ζ = 2 per bohr. In (3) the regions r₁ < r₂ and r₂ < r₁ contribute equally. Substituting r< = t r> and integrating over r> leaves

Fᵏ = 4ζ [12!/(6!)²] ∫[0,1] tᵏ⁺⁶ (1 + t)⁻¹³ dt.

Converted from hartree, this gives F⁰ = 14.0 eV, F² = 7.42 eV and F⁴ = 4.84 eV. Equations (13) and (14) give the same values. The model's term energies above ³F are

¹D:   5F₂ + 45F₄ = 1.25 eV
³P:   15F₂ − 75F₄ = 1.45 eV
¹G:   12F₂ + 10F₄ = 1.93 eV
¹S:   22F₂ + 135F₄ = 4.81 eV

Since F² > F⁴ > 0, we have Δ = (9F² − 5F⁴)/441 > 0. All four differences are therefore positive for any admissible u, and ³F is the lowest term of the configuration in this model.

WHAT EACH ROUTE ASSUMES

On the shared premises. Both routes need a spin-independent interaction and orbitals that are each a radial function times one harmonic about a common centre. Neither uses a radial Schrödinger equation. Equation (6) therefore holds for trial functions at any stage of a self-consistent-field iteration, provided they meet the stated conditions. The independence of u from m and σ is what lets three integrals serve all 45 determinants.

On the first route. It assumes the Legendre generating function, the unitary action of rotations on the harmonics, and enough integrability to pass to λ = 1. The Coulomb law supplies the radial coefficients in (7), but plays no part in (8) and (9). Consequently (6) holds for any spin-independent interaction Σₖ vₖ(r₁,r₂) Pₖ(cos ω) that can be integrated term by term, with vₖ as the kernel in (3). The term formulas carry over, while the inequalities depend on the kernel. For the interaction r₁₂² = r₁² + r₂² − 2r₁r₂ cos ω, the series stops at k = 1 and the five terms of 3d² coincide.

On the second route. It assumes that 1/r₁₂ is the Green function of −∇²/(4π) in unbounded space, that the harmonics are eigenfunctions of the angular Laplacian, and that the potential is bounded and vanishes at infinity. These boundary conditions fix A(0) and B(∞), and with them the kernel r<ᵏ / r>ᵏ⁺¹. The route expands the source, whose harmonic series is finite, so it needs neither the addition theorem nor a limit of an infinite series. Its reliance on Poisson's equation also supplies the radial equation (12), from which the positive form (17) of the exchange integrals follows.